# Does fast electron capture alone make a deep trap a killer?

## Question

I have calculated capture coefficients for a deep defect in a GaAs-like light-emitting layer. Electron capture is very fast, \(C_n=10^{-7}\ \mathrm{cm^3/s}\), while hole capture is slow, \(C_p=10^{-10}\ \mathrm{cm^3/s}\). With \(N_t=10^{15}\ \mathrm{cm^{-3}}\) traps I get

\[
\frac{1}{C_nN_t}=\frac{1}{10^{-7}\times10^{15}}\ \mathrm{s}=10\ \mathrm{ns},
\]

so I called it a killer defect. A colleague objects that the layer runs at \(n=p=10^{17}\ \mathrm{cm^{-3}}\) and that my number is not its recombination lifetime there. What is the lifetime, and does my 10 ns mean anything?

## Answer

Your 10 ns is the time in which a free electron is captured when nearly all the traps are empty. Recombination also needs a hole to reach the same trap. At your operating density the traps are nearly all full, waiting for holes, and the defect-limited lifetime is 10 µs. In p-type material under weak excitation, however, your 10 ns is the right defect-limited lifetime for the minority electrons, provided the level is deep enough. Both results follow from one pair of capture rates.

### The two steps and their common rate

Take one deep level with two charge states: neutral when empty, negative when it holds an electron. Let \(f\) be the filled fraction of the traps, \(n\) and \(p\) the free electron and hole densities, and \(G\) the generation rate of pairs. The layer is uniform, and for the moment radiative, Auger and interface losses and thermal emission from the trap are left out. An electron can enter an empty trap and a hole can enter a filled one, so

\[
\frac{dn}{dt}=G-C_n n N_t(1-f),\qquad
\frac{dp}{dt}=G-C_p p N_t f,
\]

\[
N_t\frac{df}{dt}=C_n n N_t(1-f)-C_p p N_t f .
\]

In steady state \(df/dt=0\), and the two capture rates are equal:

\[
C_n n(1-f)=C_p p f .
\]

Collecting the terms in \(f\) gives \(C_n n=(C_n n+C_p p)f\), hence

\[
f=\frac{C_n n}{C_n n+C_p p},\qquad
1-f=\frac{C_p p}{C_n n+C_p p}.
\]

Putting \(1-f\) into the electron capture rate gives the recombination rate

\[
R=N_t\,\frac{C_nC_p\,np}{C_n n+C_p p}.
\]

Its inverse has a direct meaning:

\[
\frac{N_t}{R}=\frac{C_n n+C_p p}{C_nC_p\,np}
=\frac{1}{C_p p}+\frac{1}{C_n n}.
\]

This is the mean time one trap needs for a full cycle: the wait of a filled trap for a hole plus the wait of an empty trap for an electron. Waits in series add, so the longer one controls the cycle.

At \(n=p=10^{17}\ \mathrm{cm^{-3}}\) the electron wait is 0.10 ns and the hole wait is 100 ns. A thousandfold difference in the coefficients has become a thousandfold difference in the waits, and a still faster electron step could save at most 0.1 ns out of 100.1 ns.

### The high-injection lifetime

Define a lifetime as density divided by steady recombination rate. Dividing \(n\) and \(p\) in turn by \(R\) gives

\[
\frac{n}{R}=\frac{C_n n+C_p p}{N_tC_nC_p\,p}
=\frac{1}{C_nN_t}+\frac{1}{C_pN_t}\,\frac{n}{p},
\]

\[
\frac{p}{R}=\frac{C_n n+C_p p}{N_tC_nC_p\,n}
=\frac{1}{C_pN_t}+\frac{1}{C_nN_t}\,\frac{p}{n}.
\]

High injection means that both densities far exceed the doping and the trap density, so that \(n\simeq p\). Both expressions then become

\[
\tau=\frac{1}{C_nN_t}+\frac{1}{C_pN_t}
=10\ \mathrm{ns}+10\ \mathrm{\mu s}=10.01\ \mathrm{\mu s}.
\]

This is 1001 times your estimate. The relative sensitivity to \(C_n\) follows by differentiation:

\[
\frac{\partial\ln\tau}{\partial\ln C_n}
=-\frac{1/(C_nN_t)}{\tau}=-\frac{1}{1001}.
\]

A one percent error in \(C_n\) therefore changes \(\tau\) by about 0.001 percent, whereas a one percent error in \(C_p\) changes it by nearly one percent.

The densities are not perfectly equal, because filled traps carry charge. In an undoped layer neutrality requires \(p=n+N_tf\). I integrated the three rate equations with an implicit Runge–Kutta method from a dark start to steady state. For \(G=10^{22}\ \mathrm{cm^{-3}s^{-1}}\) the result is \(n=9.91\times10^{16}\), \(p=1.001\times10^{17}\ \mathrm{cm^{-3}}\) and \(f=0.999\). The hole lifetime \(p/G\) is 10.01 µs and the electron lifetime \(n/G\) is 9.91 µs. They differ by one percent because the trapped charge is one percent of the carrier density. This small difference depends on the charge assignment: for a donor-like trap, positive when empty and neutral when filled, both lifetimes are 10.01 µs.

The same calculation shows which coefficient matters:

- With \(C_n\) ten times larger and \(G\) unchanged, \(p/G\) is 10.00 µs.
- With \(C_p\) ten times larger instead, and \(G\) raised to \(10^{23}\ \mathrm{cm^{-3}s^{-1}}\) to keep the density near \(10^{17}\ \mathrm{cm^{-3}}\), \(p/G\) is 1.01 µs.
- With \(C_p\) raised to equal \(C_n\), and \(G=5\times10^{24}\ \mathrm{cm^{-3}s^{-1}}\) for the same reason, both lifetimes are 20 ns.

The last trap has two fast steps. Its lifetime is 20 ns rather than 10 ns because two equal terms add.

### Where the 10 ns appears: trapping

Suppose a short pulse creates \(n=p=10^{17}\ \mathrm{cm^{-3}}\) while the traps are empty. The traps fill on the scale \(1/(C_nn)=0.1\) ns. Integrating the rate equations with \(G=0\) shows that after 1 ns the layer has lost \(1.01\times10^{15}\ \mathrm{cm^{-3}}\) free electrons but only \(9\times10^{12}\ \mathrm{cm^{-3}}\) holes. Nearly all the missing electrons sit in traps. The loss then slows, because there are few empty traps left. With \(f\simeq1\),

\[
\frac{dp}{dt}\simeq-C_pN_t\,p
\quad\Rightarrow\quad p(t)\simeq p(0)\,e^{-C_pN_tt},
\]

and after 10 µs the integration leaves a hole fraction of 0.368, close to \(1/e\). This isolates the trap loss; in a real GaAs-like layer light emission would remove most of these carriers much sooner.

A weak pulse is more deceptive. Let \(n_0=p_0=10^{14}\ \mathrm{cm^{-3}}\), below the trap density. During the first nanoseconds hole capture is negligible, so the trapped density is \(n_0-n\), and

\[
\frac{dn}{dt}=-C_n n\,(N_t-n_0+n)=-C_n n\,(a+n),
\qquad a=N_t-n_0 .
\]

Partial fractions give

\[
\frac{1}{n(a+n)}=\frac1a\left(\frac1n-\frac1{a+n}\right).
\]

Integrating from \(n_0\) to \(n\), with \(a+n_0=N_t\), yields

\[
t=\frac{1}{C_na}\ln\frac{n_0\,(a+n)}{N_t\,n}.
\]

For \(n=n_0/e\) and \(a=9\times10^{14}\ \mathrm{cm^{-3}}\) this is 10.4 ns. After 100 ns the integrated equations leave about \(10^{-4}\) of the free electrons, but 99.9 percent of the holes. The electrons have been trapped, not recombined.

Once almost every electron is in a trap, neutrality gives \(N_tf\simeq p\). The hole equation becomes

\[
\frac{dp}{dt}=-C_pp^2
\quad\Rightarrow\quad
\frac1p-\frac1{p_0}=C_pt
\quad\Rightarrow\quad
p=\frac{p_0}{1+C_pp_0t}.
\]

Half the holes remain after \(1/(C_pp_0)=100\) µs. A signal that follows free electrons would decay in about 10 ns here. So would band-to-band light, whose rate is proportional to \(np\), since \(p\) hardly changes meanwhile. Neither decay time would be the recombination time of the holes. Both pulse results need traps that are empty in the dark, as they nearly are for this acceptor-like level near midgap in an undoped layer. A donor-like midgap level in an undoped layer is already filled in the dark. After the same weak pulse, electrons and holes would then both decay in about 10 µs, with no 10 ns stage. The high-injection lifetime above and the 10 ns weak-excitation lifetime in p-type material below are essentially the same for either assignment.

### Where the trap does kill: p-type at weak excitation

Now add \(N_A=10^{17}\ \mathrm{cm^{-3}}\) ionised acceptors. Neutrality becomes \(p=N_A+n+N_tf\), and the useful lifetime is that of the minority electrons,

\[
\frac nR=\frac1{C_nN_t}+\frac1{C_pN_t}\,\frac np .
\]

The slow second term is now multiplied by the small ratio \(n/p\). It is negligible when

\[
n\ll p\,\frac{C_p}{C_n}=10^{14}\ \mathrm{cm^{-3}} .
\]

This is a much stricter condition than the usual low-injection condition \(n\ll p\). A filled trap still waits about 100 ns for a hole, but electrons are now so rare that the trap is nearly always reset before the next one arrives. A free electron therefore meets mostly empty traps.

The traps also have a maximum throughput. Since \(R=C_ppN_tf\) and \(f<1\), \(R\) stays below \(N_tC_pp\), which is \(10^{22}\ \mathrm{cm^{-3}s^{-1}}\) at the dark hole density. Steady-state integration on both sides of this value gives:

- At \(G=10^{20}\ \mathrm{cm^{-3}s^{-1}}\), \(f=0.01\) and the electron lifetime is 10.1 ns.
- At \(G=5\times10^{21}\ \mathrm{cm^{-3}s^{-1}}\), \(f=0.50\) and it is 19.9 ns.
- At \(G=2\times10^{22}\ \mathrm{cm^{-3}s^{-1}}\), \(f=0.998\) and it is 4.97 µs.

In the third case generation exceeds what the traps can pass at the dark hole density, and the model has no other loss. Carriers accumulate until \(p\) has about doubled. Neutrality then requires \(n\simeq10^{17}\ \mathrm{cm^{-3}}\), so \(n/p\simeq1/2\) and the lifetime is about half of 10 µs. At still higher injection \(n/p\) tends to one and the full sum returns. In a real GaAs-like layer light emission takes up the excess first: with the radiative coefficient used below, the total electron lifetime in the third case is only about 28 ns.

In n-type material with \(n\gg p\) and donors well in excess of the traps, the defect-limited minority lifetime is \(p/R\simeq1/(C_pN_t)=10\) µs. The traps are already full, and fast electron capture does not help the holes. With the radiative coefficient used below, light emission at \(n=10^{17}\ \mathrm{cm^{-3}}\) shortens the total hole lifetime to about 50 ns.

### How deep is deep?

A trapped electron may also be released thermally before a hole comes. Write the electron emission rate per filled trap as \(C_nn_1\), and the hole emission rate per empty trap as \(C_pp_1\). In equilibrium each capture process balances its own emission, so

\[
n_1=n_{\rm eq}\frac{1-f_{\rm eq}}{f_{\rm eq}},\qquad
p_1=p_{\rm eq}\frac{f_{\rm eq}}{1-f_{\rm eq}},\qquad
n_1p_1=n_{\rm eq}p_{\rm eq}.
\]

The steady condition becomes

\[
C_n[n(1-f)-n_1f]=C_p[pf-p_1(1-f)],
\]

which gives

\[
f=\frac{C_nn+C_pp_1}{D},\qquad D=C_n(n+n_1)+C_p(p+p_1).
\]

Insert this in the net electron capture rate. The terms \(C_nnn_1\) cancel:

\[
R=\frac{N_tC_n}{D}\left[n(C_nn_1+C_pp)-n_1(C_nn+C_pp_1)\right]
=\frac{N_tC_nC_p(np-n_1p_1)}{D}.
\]

For \(n=p\) and \(n_1p_1\ll n^2\), the lifetime is

\[
\tau=\frac{1}{C_pN_t}\left(1+\frac{n_1}{n}\right)
+\frac{1}{C_nN_t}\left(1+\frac{p_1}{n}\right).
\]

Electron emission lengthens the large term, so a one percent change needs \(n_1\simeq0.01n\). Hole emission acts on the small term, so the same change needs \(p_1\simeq0.01n\,C_n/C_p=10^{18}\ \mathrm{cm^{-3}}\).

For a nondegenerate parabolic band, with the trap degeneracy factor set to one, \(n_1=N_c e^{-E/kT}\), where \(E\) is the depth below the conduction band and \(N_c=2(m_ekT/2\pi\hbar^2)^{3/2}\). The hole expression is analogous. With rough masses of 0.067 and 0.5 free-electron masses, the one percent depths at 300 K are 0.157 eV from the conduction band and 0.056 eV from the valence band. At 400 K they are 0.224 and 0.090 eV. The electrons are slightly degenerate at this density; with Fermi statistics and an energy-independent capture coefficient the 300 K electron depth moves by about 2 meV, to 0.155 eV. A level farther than this from both bands is deep enough for the high-injection formula at \(n=p=10^{17}\ \mathrm{cm^{-3}}\).

The 10 ns lifetime in p-type material asks for more. There a trapped electron must wait for a hole without being released, so \(C_nn_1\ll C_pp\), or \(n_1\ll10^{14}\ \mathrm{cm^{-3}}\). At 300 K a level only 0.157 eV below the conduction band would give about 110 ns instead of 10 ns; at a depth of 0.35 eV the error is below one percent. Hole emission must not keep the traps filled either, so \(p_1\ll p\) is needed as well. A level only 0.06 eV above the valence band would give about 96 ns; at 0.24 eV above it the error is below one percent. The weak-pulse results, which start from empty traps, also assume negligible emission. At 300 K the electron fraction of \(10^{-4}\) after 100 ns needs a level at least about 0.5 eV below the conduction band. The slow hole decay, followed over the first millisecond, needs a level at least about 0.6 eV above the valence band.

### Is it a killer in your layer?

That depends on the competing processes. Take rough GaAs-like coefficients \(B=2\times10^{-10}\ \mathrm{cm^3/s}\) for radiative and \(C_A=10^{-30}\ \mathrm{cm^6/s}\) for Auger recombination. At a fixed density of \(10^{17}\ \mathrm{cm^{-3}}\) the rates per carrier are \(Bn=2\times10^7\), \(1/\tau\simeq10^5\) and \(C_An^2=10^4\ \mathrm{s^{-1}}\). The radiative fraction is

\[
\eta=\frac{Bn}{Bn+1/\tau+C_An^2}
=\frac{2\times10^7}{2\times10^7+10^5+10^4}\simeq99.5\%.
\]

The three rates add up to a total carrier lifetime of about 50 ns, set by light emission; the 10 µs describes the trap loss alone.

For the trap with \(C_p=C_n\), \(1/\tau=5\times10^7\ \mathrm{s^{-1}}\) and \(\eta\) falls to 28.6 percent. That one is a killer. Reabsorption of photons reduces the net radiative rate. If one photon in ten escapes and the rest recreate pairs, \(Bn\) is replaced by \(0.1Bn\), and your trap leaves 94.8 percent. In a layer whose other lifetimes were all much longer than 10 µs, the same trap would dominate.

The trap coefficients are model values, not those of an identified GaAs defect, and a real layer can depart from the model in several ways. In a layer of thickness \(d\) with interface velocity \(S\) at both faces and a nearly uniform carrier profile, the interface loss rate is \(2S/d\). For \(d=1\) µm it equals the trap rate at \(S=d/(2\tau)=5\) cm/s, so an interface with a much higher velocity hides this trap. Degeneracy matters less: Fermi filling at 300 K raises the mean kinetic energy by 4 percent for electrons and 0.2 percent for holes, relative to the classical value. Even if \(C_n\) were halved, \(\tau\) would rise by just 0.1 percent.

Two assumptions about the trap itself matter much more.

**Temperature.** If hole capture is thermally activated with an assumed barrier of 0.2 eV, heating from 300 to 400 K multiplies \(C_p\) by

\[
\exp\left[\frac{0.2\ \mathrm{eV}}{k}\left(\frac1{300\ \mathrm K}-\frac1{400\ \mathrm K}\right)\right]=6.92 .
\]

With \(C_n\) held fixed, the lifetime drops to \(10/6.92+0.01=1.46\) µs.

**A third charge state.** A filled trap might capture a second electron, with coefficient \(C_{n2}\), and then a hole, with coefficient \(C_{p2}\). Let \(P_0,P_1,P_2\) be the probabilities of holding zero, one or two electrons. For \(n=p\), balance between neighbouring states gives

\[
P_0=\frac{C_p}{C_n}P_1,\qquad P_2=\frac{C_{n2}}{C_{p2}}P_1 .
\]

The total electron capture rate is \(N_tn(C_nP_0+C_{n2}P_1)=N_tn(C_p+C_{n2})P_1\). Since the probabilities add to one,

\[
\tau=\frac{1+C_p/C_n+C_{n2}/C_{p2}}{N_t(C_p+C_{n2})}.
\]

For assumed values \(C_{n2}=10^{-9}\) and \(C_{p2}=10^{-7}\ \mathrm{cm^3/s}\), this is \(1.011/(1.1\times10^6\ \mathrm{s^{-1}})=0.92\) µs. The second cycle bypasses the slow hole step.

So before you classify the defect, calculate both capture steps at the operating temperature, look for further charge states, and evaluate the rate at the doping and injection of the device. Your \(C_n\) tells you how quickly the trap fills. At high injection \(C_p\) tells you how quickly it can be used again.
